# Merging Weighted Electrons into Two Particles: The Fourth Velocity Moment: verification in Python

```python
# RESULT UNDER TEST
# A cluster with weights w and velocities v is replaced by two particles of
# weight W/2 and velocities u + s*n and u - s*n. Here W is the total weight,
# u the weighted mean velocity, s^2 the weighted mean of |v-u|^2, and n any
# unit vector. Weight, momentum and kinetic energy are conserved, and
#   change of mean |v|^4 = 4 s^2 (u.n)^2 - variance of |v|^2.
# It can vanish, for nonzero u and s, only if variance <= 4 s^2 |u|^2.
# Velocities are in 1e6 m/s; energies are in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(7)
EV = const.m_e * 1e12 / (2 * const.e)      # energy in eV at speed 1e6 m/s
REST = const.m_e * const.c**2 / const.e    # electron rest energy in eV
THRESHOLD = 12.0                           # model inelastic threshold, eV


def mean(w, values):
    return np.tensordot(w, values, axes=(0, 0)) / w.sum()


def square(v):
    return np.sum(v * v, axis=-1)


def cluster_data(w, v):
    u = mean(w, v)
    s2 = mean(w, square(v - u))
    v2 = square(v)
    variance = mean(w, (v2 - mean(w, v2))**2)
    return u, s2, variance


def merge(w, v, n):
    u, s2, _ = cluster_data(w, v)
    step = np.sqrt(s2) * n
    return np.full(2, w.sum() / 2), np.array([u + step, u - step])


def fourth(w, v):
    return mean(w, square(v)**2)


def measured_change(w, v, n):
    return fourth(*merge(w, v, n)) - fourth(w, v)


def predicted_change(w, v, n):
    u, s2, variance = cluster_data(w, v)
    return 4 * s2 * np.dot(u, n)**2 - variance


def axes_about(u):
    size = np.linalg.norm(u)
    along = u / size if size > 0 else np.array([1.0, 0.0, 0.0])
    helper = np.array([0.0, 0.0, 1.0])
    if abs(along[2]) > 0.9:
        helper = np.array([1.0, 0.0, 0.0])
    side = helper - np.dot(helper, along) * along
    side /= np.linalg.norm(side)
    return along, side, np.cross(along, side)


def tuned_direction(w, v, azimuth=0.0):
    u, s2, variance = cluster_data(w, v)
    limit = 4 * s2 * np.dot(u, u)
    cos2 = min(1.0, variance / limit) if limit > 0 else 1.0
    along, side, third = axes_about(u)
    across = np.cos(azimuth) * side + np.sin(azimuth) * third
    return np.sqrt(cos2) * along + np.sqrt(1 - cos2) * across


def random_direction():
    n = rng.normal(size=3)
    return n / np.linalg.norm(n)


def inelastic_rate(w, v):
    # speed times a cross section linear above threshold, scale set to one
    excess = np.maximum(EV * square(v) / THRESHOLD - 1, 0)
    return mean(w, excess * np.sqrt(square(v)))


def direction_average(w, v):
    # quadrature over the sphere of the directly measured change
    z_nodes, z_weights = np.polynomial.legendre.leggauss(6)
    total = 0.0
    for z, z_weight in zip(z_nodes, z_weights):
        for phi in 2 * np.pi * np.arange(8) / 8:
            r = np.sqrt(1 - z * z)
            n = np.array([r * np.cos(phi), r * np.sin(phi), z])
            total += z_weight / 2 / 8 * measured_change(w, v, n)
    return total


# General form: solve only the conservation laws, from random starts.
for trial in range(40):
    count = rng.integers(3, 9)
    w = rng.uniform(0.5, 3, count)
    v = rng.normal(size=(count, 3)) + rng.normal(size=3)
    u, s2, _ = cluster_data(w, v)
    x = rng.normal(size=6)
    for iteration in range(80):
        a, b = x[:3], x[3:]
        residual = np.append((a + b) / 2 - u,
                             (a @ a + b @ b) / 2 - mean(w, square(v)))
        jacobian = np.zeros((4, 6))
        jacobian[:3, :3] = jacobian[:3, 3:] = np.eye(3) / 2
        jacobian[3] = x
        x = x - np.linalg.pinv(jacobian) @ residual
    a, b = x[:3], x[3:]
    assert np.allclose(a + b, 2 * u, atol=1e-9)
    assert abs(np.linalg.norm(a - u) - np.sqrt(s2)) < 1e-8
    n = (a - u) / np.linalg.norm(a - u)
    direct = (square(a)**2 + square(b)**2) / 2 - fourth(w, v)
    assert abs(direct - predicted_change(w, v, n)) < 1e-7 * (1 + fourth(w, v))
    # In the frame of the cluster the fourth moment cannot grow.
    assert measured_change(w, v - u, n) <= 1e-10

# Maxwellian clusters built from Gauss-Hermite nodes, unit variance per axis.
nodes, node_weights = np.polynomial.hermite_e.hermegauss(5)
grid = np.array(np.meshgrid(nodes, nodes, nodes)).reshape(3, -1).T
gw = np.array(np.meshgrid(node_weights, node_weights,
                          node_weights)).reshape(3, -1).prod(axis=0)
n_test = np.array([1.0, 2.0, 2.0]) / 3
maxwell_ratio = fourth(*merge(gw, grid, n_test)) / fourth(gw, grid)
assert abs(maxwell_ratio - 3 / 5) < 1e-10
for drift in (0.0, 0.7, 2.0):
    shifted = grid + np.array([drift, 0, 0])
    assert abs(direction_average(gw, shifted) + 6) < 1e-9


def tuning_margin(drift):
    u, s2, variance = cluster_data(gw, grid + np.array([drift, 0, 0]))
    return 4 * s2 * np.dot(u, u) - variance


drift_limit = brentq(tuning_margin, 0.1, 3.0, xtol=1e-13)
assert abs(drift_limit**2 - 3 / 4) < 1e-9
assert tuning_margin(0.5) < 0 < tuning_margin(1.5)

# Worked cluster; weights are in units of 1e5 real electrons.
w = np.array([1.0, 2, 1, 3, 2, 1])
v = np.array([[2.2, 0.3, 0.1], [1.9, -0.2, 0.3], [1.6, 0.4, -0.2],
              [2.0, 0.1, -0.3], [2.3, -0.1, 0.2], [1.8, 0.5, 0.4]])
x_mm = np.array([0.01, 0.03, 0.05, 0.06, 0.08, 0.09])
u, s2, variance = cluster_data(w, v)
c = v - u
pressure = np.einsum('i,ij,ik->jk', w, c, c) / w.sum()
skew = mean(w, c * square(c)[:, None])
var_c2 = mean(w, square(c)**2) - s2**2
assert abs(variance - (4 * u @ pressure @ u + 4 * u @ skew + var_c2)) < 1e-12
along, side, third = axes_about(u)
n_tuned = tuned_direction(w, v)
rules = {'perpendicular': side, 'parallel': along, 'tuned': n_tuned}
for n in rules.values():
    w2, v2 = merge(w, v, n)
    assert abs(w2.sum() - w.sum()) < 1e-12
    assert np.allclose(w2 @ v2, w @ v, atol=1e-12)
    assert abs(w2 @ square(v2) - w @ square(v)) < 1e-11
    assert abs(measured_change(w, v, n) - predicted_change(w, v, n)) < 1e-11
assert abs(measured_change(w, v, n_tuned)) < 1e-11
isotropic = direction_average(w, v)
assert abs(isotropic - (4 * s2 * u @ u / 3 - variance)) < 1e-11
w2, pair = merge(w, v, n_tuned)
pair_energy = EV * square(pair)
mean_energy = EV * mean(w, square(v))
energy_sd = EV * np.sqrt(variance)
assert np.allclose(np.sort(pair_energy),
                   [mean_energy - energy_sd, mean_energy + energy_sd])

# Small clusters: second-order error at fixed n, and limiting tuned angle.
small = [measured_change(w, u + scale * c, n_test) for scale in (2e-3, 1e-3)]
order = np.log2(small[0] / small[1])
assert abs(order - 2) < 0.02
n_small = tuned_direction(w, u + 1e-3 * c)
small_cos2 = np.dot(n_small, along)**2
limit_cos2 = along @ pressure @ along / s2
assert abs(small_cos2 - limit_cos2) < 2e-3

# Effects outside the conserved moments.
temp_before = 2 * EV * along @ pressure @ along
temp_after = 2 * EV * mean(w2, ((pair - u) @ along)**2)
flux_before = mean(w, square(v) * (v @ along))
flux_after = mean(w2, square(pair) * (pair @ along))
space_charge = 1e15                       # uncovered ions, m^-3
x_m = x_mm * 1e-3
curvature = const.e * space_charge / (2 * const.epsilon_0)
potential_loss = curvature * (mean(w, x_m**2) - mean(w, x_m)**2)


def relativistic_energy(weights, velocities):
    beta2 = square(velocities) * 1e12 / const.c**2
    return REST * mean(weights, 1 / np.sqrt(1 - beta2) - 1)


relativistic_part = relativistic_energy(w, v) - mean_energy
rel_shift = (relativistic_energy(*merge(w, v, along))
             - relativistic_energy(w, v))
rel_estimate = 1.5 * EV**2 * measured_change(w, v, along) / REST
assert abs(rel_shift / rel_estimate - 1) < 1e-3

# Population test: merge a Maxwellian in cubic velocity cells.
temperature, density, width, number = 3.0, 1e16, 0.5, 20000
sigma = np.sqrt(const.e * temperature / const.m_e) / 1e6
pop_v = rng.normal(scale=sigma, size=(number, 3))
pop_w = rng.uniform(1, 3, number)
cells = np.floor(pop_v / width + 0.5).astype(int)
_, labels = np.unique(cells, axis=0, return_inverse=True)
labels = np.ravel(labels)
order_index = np.argsort(labels, kind='stable')
groups = np.split(order_index, np.cumsum(np.bincount(labels))[:-1])
pop_rules = ('perpendicular', 'parallel', 'random', 'tuned')
fourth_shift = dict.fromkeys(pop_rules, 0.0)
rate_shift = dict.fromkeys(pop_rules, 0.0)
merged, infeasible, final_number = 0, 0, 0
for members in groups:
    if len(members) < 3:
        final_number += len(members)
        continue
    cw, cv = pop_w[members], pop_v[members]
    cu, cs2, cvar = cluster_data(cw, cv)
    c_along, c_side, _ = axes_about(cu)
    choices = (c_side, c_along, random_direction(),
               tuned_direction(cw, cv, rng.uniform(0, 2 * np.pi)))
    old_rate = inelastic_rate(cw, cv)
    for name, n in zip(pop_rules, choices):
        change = measured_change(cw, cv, n)
        fourth_shift[name] += cw.sum() * change
        new_rate = inelastic_rate(*merge(cw, cv, n))
        rate_shift[name] += cw.sum() * (new_rate - old_rate)
    if cvar > 4 * cs2 * np.dot(cu, cu):
        infeasible += 1
        assert change < 1e-10
    else:
        assert abs(change) < 1e-9
    merged += 1
    final_number += 2
total_fourth = pop_w.sum() * fourth(pop_w, pop_v)
total_rate = pop_w.sum() * inelastic_rate(pop_w, pop_v)
assert infeasible > 0
assert abs(fourth_shift['tuned']) < abs(fourth_shift['parallel'])
assert abs(fourth_shift['tuned']) < abs(fourth_shift['perpendicular'])


def show(vector):
    return ' '.join(f'{value:.4f}' for value in vector)


print('cluster: weight [1e5], velocity [1e6 m/s], energy [eV], x [mm]')
for wi, vi, xi in zip(w, v, x_mm):
    print(f'{wi:.0f} | {vi[0]:.1f} {vi[1]:.1f} {vi[2]:.1f} | '
          f'{EV * square(vi):.3f} | {xi:.2f}')
print(f'energy at speed 1e6 m/s: {EV:.5f} eV')
print(f'total weight: {w.sum():.0f} x 1e5 electrons')
print(f'mean velocity u: {show(u)} 1e6 m/s')
print(f'u^2, s^2: {u @ u:.4f}, {s2:.4f} (1e6 m/s)^2')
print(f's: {np.sqrt(s2):.4f} x 1e6 m/s')
print(f'variance of v^2: {variance:.4f} (1e6 m/s)^4')
print(f'4 s^2 u^2: {4 * s2 * u @ u:.4f} (1e6 m/s)^4')
print(f'mean v^4 before: {fourth(w, v):.4f} (1e6 m/s)^4')
print(f'mean energy, its spread: {mean_energy:.3f}, {energy_sd:.3f} eV')
print(f'mean squared energy before: {EV**2 * fourth(w, v):.2f} eV^2')
print(f'inelastic threshold: {THRESHOLD:.1f} eV')
print(f'rate before: {inelastic_rate(w, v):.4f} x 1e6 m/s (scaled)')
for name, n in rules.items():
    change = measured_change(w, v, n)
    change = 0.0 if abs(change) < 1e-11 else change
    print(f'{name}: v^4 change {change:.4f} (1e6 m/s)^4, '
          f'{100 * change / fourth(w, v):.2f} %')
    print(f'  energy^2 change {EV**2 * change:.2f} eV^2; rate '
          f'{inelastic_rate(*merge(w, v, n)):.4f} x 1e6 m/s')
print(f'direction-averaged v^4 change: {isotropic:.4f} (1e6 m/s)^4')
print(f'tuned cos^2: {np.dot(n_tuned, along)**2:.4f}')
print(f'tuned n: {show(n_tuned)}')
print(f'tuned v plus: {show(pair[0])} 1e6 m/s')
print(f'tuned v minus: {show(pair[1])} 1e6 m/s')
print(f'tuned energies: {pair_energy[0]:.3f}, {pair_energy[1]:.3f} eV')
print(f'central v^4 change: {-var_c2:.5f} (1e6 m/s)^4')
print(f'small-cluster order: {order:.3f}; cos^2 limit: {limit_cos2:.4f}')
print(f'Maxwellian, no drift, v^4 ratio: {maxwell_ratio:.4f}')
print(f'least drift energy at {temperature:.0f} eV: '
      f'{temperature * drift_limit**2 / 2:.3f} eV')
print(f'tuned, temperature along u: {temp_before:.3f} -> '
      f'{temp_after:.3f} eV')
print(f'tuned, energy flux change: '
      f'{100 * (flux_after / flux_before - 1):.3f} %')
print(f'uncovered ion density: {space_charge:.0e} m^-3')
print(f'potential energy lost: {1000 * potential_loss:.3f} meV/electron')
print(f'relativistic part of energy: {1000 * relativistic_part:.3f} meV')
print(f'its shift, parallel pair: {1000 * rel_shift:.4f} meV')
debye = np.sqrt(const.epsilon_0 * temperature / (density * const.e))
print(f'density {density:.0e} m^-3, Debye length {1000 * debye:.3f} mm')
print(f'population: {number} -> {final_number} particles, '
      f'cell {width:.1f} x 1e6 m/s')
print(f'merged clusters: {merged}, not tunable: {infeasible}')
for name in pop_rules:
    print(f'{name}: v^4 {100 * fourth_shift[name] / total_fourth:.4f} %, '
          f'rate {100 * rate_shift[name] / total_rate:.2f} %')
print('tests ok')
```

Output:

```
cluster: weight [1e5], velocity [1e6 m/s], energy [eV], x [mm]
1 | 2.2 0.3 0.1 | 14.044 | 0.01
2 | 1.9 -0.2 0.3 | 10.632 | 0.03
1 | 1.6 0.4 -0.2 | 7.846 | 0.05
3 | 2.0 0.1 -0.3 | 11.656 | 0.06
2 | 2.3 -0.1 0.2 | 15.181 | 0.08
1 | 1.8 0.5 0.4 | 10.376 | 0.09
energy at speed 1e6 m/s: 2.84282 eV
total weight: 10 x 1e5 electrons
mean velocity u: 2.0000 0.0900 0.0400 1e6 m/s
u^2, s^2: 4.0097, 0.1713 (1e6 m/s)^2
s: 0.4139 x 1e6 m/s
variance of v^2: 0.5972 (1e6 m/s)^4
4 s^2 u^2: 2.7474 (1e6 m/s)^4
mean v^4 before: 18.0780 (1e6 m/s)^4
mean energy, its spread: 11.886, 2.197 eV
mean squared energy before: 146.10 eV^2
inelastic threshold: 12.0 eV
rate before: 0.1603 x 1e6 m/s (scaled)
perpendicular: v^4 change -0.5972 (1e6 m/s)^4, -3.30 %
  energy^2 change -4.83 eV^2; rate 0.0000 x 1e6 m/s
parallel: v^4 change 2.1502 (1e6 m/s)^4, 11.89 %
  energy^2 change 17.38 eV^2; rate 0.4629 x 1e6 m/s
tuned: v^4 change 0.0000 (1e6 m/s)^4, 0.00 %
  energy^2 change 0.00 eV^2; rate 0.1932 x 1e6 m/s
direction-averaged v^4 change: 0.3186 (1e6 m/s)^4
tuned cos^2: 0.2174
tuned n: 0.4480 0.0202 0.8938
tuned v plus: 2.1854 0.0983 0.4099 1e6 m/s
tuned v minus: 1.8146 0.0817 -0.3299 1e6 m/s
tuned energies: 14.083, 9.689 eV
central v^4 change: -0.00652 (1e6 m/s)^4
small-cluster order: 2.000; cos^2 limit: 0.2472
Maxwellian, no drift, v^4 ratio: 0.6000
least drift energy at 3 eV: 1.125 eV
tuned, temperature along u: 0.241 -> 0.212 eV
tuned, energy flux change: -0.111 %
uncovered ion density: 1e+15 m^-3
potential energy lost: 5.293 meV/electron
relativistic part of energy: 0.429 meV
its shift, parallel pair: 0.0510 meV
density 1e+16 m^-3, Debye length 0.129 mm
population: 20000 -> 1137 particles, cell 0.5 x 1e6 m/s
merged clusters: 439, not tunable: 1
perpendicular: v^4 -2.7209 %, rate -11.32 %
parallel: v^4 5.1660 %, rate 18.98 %
random: v^4 -0.1743 %, rate -0.21 %
tuned: v^4 -0.0005 %, rate 0.03 %
tests ok
```
